\section*{Threshold shift from a weak acceptor sheet in a MOS depletion layer}

\section{The physical situation}

The threshold voltage of an n-channel MOS transistor can be raised by implanting a small dose of boron beneath the gate oxide. Each ionized acceptor adds one negative charge to the silicon, and the gate must supply a matching positive charge. If that were the whole account, a dose $D$ per unit area would raise the threshold by $qD/C_{ox}$ whatever its depth, where $C_{ox}$ is the oxide capacitance per unit area.

The depth matters because the depletion layer can adjust. An acceptor below the surface also bends the bands, so less of the background doping has to be depleted to reach the same surface potential. For a thin sheet at depth $d$ inside a depletion layer of width $W$, the result is
\begin{equation}
\Delta V_T=\frac{qD}{C_{ox}}\left(1-\frac dW\right)+O(D^2).
\label{result}
\end{equation}
Here $W$ is the width at threshold before the sheet is added.

\section{Model and sign conventions}

Let $x$ be the distance into the silicon from the oxide, $q>0$ the elementary charge and $\epsilon$ the permittivity of silicon. The potential $\psi(x)$ is zero in the neutral body and positive where the bands bend downward. The field $E=-d\psi/dx$ is positive when it points into the silicon.

The background acceptor density is $N(x)$, taken as uniform near the depletion edge and beyond it. The device is long and wide, so the problem is one-dimensional. Three assumptions define the calculation.

\begin{enumerate}
\item In the depletion approximation, every acceptor between the surface and the edge is ionized, mobile carriers there are neglected, and the silicon beyond the edge is neutral.
\item Threshold is reached at a fixed surface potential $\psi_T=2\phi_F$. The Fermi potential $\phi_F$ is set by the doping of the neutral body, which the sheet does not change.
\item Oxide charge, interface charge, gate material and body bias are the same with and without the sheet. The flat-band parameter $V_{FB}$ therefore cancels from the shift.
\end{enumerate}

\section{Two conditions at threshold}

Let $w(D)$ be the depletion width with the sheet present, so that $w(0)=W$. The charge density is $-q[N(x)+D\delta(x-d)]$, and Poisson's equation reads
\begin{equation}
\frac{dE}{dx}=-\frac q\epsilon\left[N(x)+D\,\delta(x-d)\right],
\qquad E(w)=0.
\end{equation}
Integration from $x$ to the edge gives
\begin{equation}
E(x)=\frac q\epsilon\left[\int_x^{w}N(t)\,dt+D\,\theta(d-x)\right].
\label{field}
\end{equation}
The step function $\theta$ is one for $x<d$ and zero for $x>d$, since the sheet contributes to the field only between itself and the gate.

The first condition comes from Gauss's law. The displacement entering the silicon equals the magnitude $Q$ of the depletion charge per area,
\begin{equation}
Q=\epsilon E(0)=q\left[\int_0^wN(x)\,dx+D\right].
\label{charge}
\end{equation}
The same displacement crosses the oxide, where the voltage drop is $Q/C_{ox}$. Hence
\begin{equation}
V_T=V_{FB}+\psi_T+\frac{Q}{C_{ox}}.
\label{gate}
\end{equation}

The second condition is that the total band bending equals $\psi_T$. Since $\psi(w)=0$,
\begin{align}
\psi_T&=\int_0^wE(x)\,dx\nonumber\\
&=\frac q\epsilon\left[\int_0^wdx\int_x^wN(t)\,dt+D\int_0^w\theta(d-x)\,dx\right].
\end{align}
In the double integral, a given $t$ occurs for every $x$ between $0$ and $t$. Exchanging the order of integration therefore gives a factor $t$. The last integral is $d$, so
\begin{equation}
\frac{\epsilon\psi_T}{q}=\int_0^wxN(x)\,dx+Dd.
\label{moment}
\end{equation}
The oxide drop counts charge, whereas the surface potential counts charge multiplied by depth. This difference produces the factor $1-d/W$.

\section{The first-order shift}

Differentiate (\ref{moment}) with respect to $D$ at fixed $\psi_T$. The upper limit of the integral contributes $wN(w)\,dw/dD$, so at $D=0$
\begin{equation}
0=WN(W)\frac{dw}{dD}+d,
\qquad
\frac{dw}{dD}=-\frac{d}{WN(W)}.
\label{retreat}
\end{equation}
The edge moves toward the surface. Differentiating (\ref{charge}) in the same way,
\begin{equation}
\frac{dQ}{dD}=q\left[N(W)\frac{dw}{dD}+1\right]
=q\left(1-\frac dW\right).
\end{equation}
The edge doping $N(W)$ has cancelled. With $V_{FB}$ and $\psi_T$ fixed, (\ref{gate}) gives $dV_T/dD=(1/C_{ox})\,dQ/dD$, which proves (\ref{result}) for uniform and graded backgrounds alike.

The sheet adds a dose $D$ at depth $d$, and the retreat removes a dose $Dd/W$ at depth $W$. The added and removed first moments are both $Dd$, so the surface potential is unchanged. The net added dose is $D-Dd/W$, and this is what the gate must balance.

For $d\to0$ the sheet lies at the interface, bends no bands within the silicon, and has its full effect $qD/C_{ox}$. For $d\to W$ it replaces background charge at the same depth, and the first-order shift vanishes. Beyond $W$ the sheet lies in neutral silicon, where holes compensate it, and this model gives no shift.

A weak distributed profile is a sum of weak sheets. If it lies wholly inside the depletion layer, its first-order shift follows from its total dose and mean depth, because the weight $1-x/W$ is linear in $x$.

A reverse body bias $V_{SB}$ is a second case. The band bending in (\ref{moment}) becomes $\psi_T+V_{SB}$, while the source-referenced gate voltage keeps the form (\ref{gate}). If $V_{SB}$ is the same with and without the sheet, the derivation is unchanged, but $W$ is the larger width at that bias. The same sheet then has a larger weight.

\section{Finite dose in a uniform body}

For constant $N$, condition (\ref{moment}) can be solved without expansion. Before and after adding the sheet,
\begin{equation}
\frac{NW^2}{2}=\frac{\epsilon\psi_T}{q}
=\frac{Nw^2}{2}+Dd,
\end{equation}
and therefore
\begin{equation}
W=\sqrt{\frac{2\epsilon\psi_T}{qN}},\qquad
w=\sqrt{W^2-\frac{2Dd}{N}}.
\label{width}
\end{equation}
The change of $Q$ gives
\begin{equation}
\Delta V_T=\frac q{C_{ox}}\left[D-N(W-w)\right].
\label{finite}
\end{equation}
Set $a=2Dd/(NW^2)$ and use $\sqrt{1-a}=1-a/2-a^2/8+O(a^3)$. Then
\begin{equation}
N(w-W)=-\frac{NWa}{2}-\frac{NWa^2}{8}+\cdots
=-\frac{Dd}{W}-\frac{D^2d^2}{2NW^3}+\cdots,
\end{equation}
and
\begin{equation}
\Delta V_T=\frac{qD}{C_{ox}}\left(1-\frac dW\right)
-\frac{q}{C_{ox}}\frac{D^2d^2}{2NW^3}+O(D^3).
\label{second}
\end{equation}
The correction is negative because the edge retreats faster as $w$ shrinks. Close to $d=W$ the linear term is itself small, so a small $a$ alone does not guarantee a small relative error.

Equation (\ref{finite}) requires $w>d$, or
\begin{equation}
D<D_*=\frac{N(W^2-d^2)}{2d}.
\end{equation}
At $D=D_*$ the edge reaches the sheet. For a larger dose the edge stays there, and only the part $D_*$ of the sheet is depleted; holes compensate the rest. Within this model the shift then saturates at
\begin{equation}
\frac q{C_{ox}}\left[D_*-N(W-d)\right]
=\frac{qN(W-d)^2}{2dC_{ox}}.
\end{equation}
The linear law is too large by the factor $1+d/W$ where saturation begins, and its error grows with any further dose. The sharp plateau belongs to the depletion approximation. Mobile holes screen the sheet over a finite length instead of cancelling it in place, so the shift goes on rising, more and more slowly. For the example below the plateau formula gives 421 mV, whereas Boltzmann carriers with fully ionized acceptors give 424 mV at $D_*$, 517 mV at $2D_*$ and 571 mV at $10D_*$.

\section{A boron adjustment implant}

Take a silicon transistor with an SiO$_2$ gate oxide, using rough typical values: $N=10^{17}$ cm$^{-3}$, oxide thickness 10 nm, $D=2\times10^{11}$ cm$^{-2}$, $d=30$ nm and temperature 300 K. The relative permittivities are 11.7 for silicon and 3.9 for the oxide, and the intrinsic density is $n_i=10^{10}$ cm$^{-3}$.

The thermal voltage is $\phi_t=kT/q=25.85$ mV, so
\begin{equation}
\psi_T=2\phi_t\ln\frac N{n_i}=0.833\ \text{V}.
\end{equation}
Equation (\ref{width}) gives $W=103.8$ nm, and the oxide has $C_{ox}=0.345\ \mu$F/cm$^2$. Therefore
\begin{equation}
\frac{qD}{C_{ox}}=92.8\ \text{mV},\qquad
\Delta V_T=92.8\,(1-0.289)=66.0\ \text{mV}.
\end{equation}
The depth of the sheet removes 29\% of its full effect.

The background depletion dose is $NW=1.04\times10^{12}$ cm$^{-2}$, about five times the sheet dose. The second-order term in (\ref{second}) is $-0.75$ mV, or 1.1\% of the linear shift. The finite-dose formula (\ref{finite}) gives 65.2 mV, with the edge at 97.9 nm. The edge would meet the sheet at $D_*=1.65\times10^{12}$ cm$^{-2}$.

\section{Mobile carriers at fixed surface potential}

The depletion edge is not sharp, and some electrons are present at threshold. For a uniform body, both effects can be included with Boltzmann statistics. Let
\begin{equation}
S(\psi)=\frac q\epsilon\left(N-p_0e^{-\psi/\phi_t}+n_0e^{\psi/\phi_t}\right),
\qquad p_0-n_0=N,
\end{equation}
where $p_0$ and $n_0$ are the hole and electron densities in the neutral body. Without the sheet, $\psi''=S(\psi)$. A weak sheet changes the potential by $u(x)$, where
\begin{equation}
u''=S'(\psi)u+\frac{qD}{\epsilon}\delta(x-d),
\qquad u(0)=u(\infty)=0.
\end{equation}
Differentiating the unperturbed equation gives $E''=S'(\psi)E$. Thus $g(x)=E(x)/E(0)$ solves the equation for $u$ without its source, with $g(0)=1$ and $g(\infty)=0$. Multiply the equation for $u$ by $g$, subtract $ug''=S'(\psi)ug$, and integrate:
\begin{equation}
\left[gu'-ug'\right]_0^\infty=-u'(0)=\frac{qD}{\epsilon}g(d).
\end{equation}
Since $-u'(0)$ is the increase of the surface field, the linear shift becomes
\begin{equation}
\Delta V_T=\frac{qD}{C_{ox}}\frac{E(d)}{E(0)}.
\label{green}
\end{equation}
In the depletion approximation $E\propto W-x$, and (\ref{result}) returns. This field ratio is the weight for a uniform body; in a graded body $S$ depends explicitly on $x$, and the step $E''=S'E$ fails.

A finite-difference solution for the example gives a weight of 0.695 at 30 nm, compared with $1-d/W=0.711$. The difference can be traced. Multiplying $\psi''=S$ by $\psi'$ and integrating from the body to the surface gives
\begin{equation}
\frac{E(0)^2}{2}=\frac q\epsilon\left[N\psi_T
+p_0\phi_t(e^{-\psi_T/\phi_t}-1)
+n_0\phi_t(e^{\psi_T/\phi_t}-1)\right].
\end{equation}
At $\psi_T=2\phi_F$ the surface electron density equals $N$. The last two terms are then $-N\phi_t$ and $+N\phi_t$, apart from negligible exponentials, so $E(0)=qNW/\epsilon$ as before. Let $N_{inv}$ be the electron density per area. If $d$ lies below the electron layer but well above the depletion edge, Gauss's law gives $E(0)-E(d)=q(Nd+N_{inv})/\epsilon$, and hence
\begin{equation}
\frac{E(d)}{E(0)}\simeq1-\frac dW-\frac{N_{inv}}{NW}.
\end{equation}
The solution has $N_{inv}=1.65\times10^{10}$ cm$^{-2}$, which makes the last term 0.016 and accounts for the difference.

Near the edge, holes smear the weight over the Debye length $\sqrt{\epsilon\phi_t/(qN)}=12.9$ nm. The calculated weight is 0.060 at 104 nm and 0.020 at 120 nm, where the depletion model gives zero. For the full dose at 30 nm, the numerical shift at fixed $\psi_T$ is 63.8 mV.

\section{Threshold at fixed inversion charge}

Threshold may instead be defined by a fixed electron charge. Near the surface $\psi\simeq\psi_s-E_sx$, where $\psi_s$ and $E_s$ are the surface potential and field. The electron density falls as $e^{-E_sx/\phi_t}$, so
\begin{equation}
N_{inv}\simeq n_0e^{\psi_s/\phi_t}\frac{\phi_t}{E_s}.
\end{equation}
The sheet raises $E_s$ and squeezes the electrons into a thinner layer. To keep $N_{inv}$ fixed, the surface potential must rise by
\begin{equation}
\Delta\psi_s\simeq\phi_t\ln\frac{E_{s1}}{E_{s0}},\qquad
\frac{E_{s1}}{E_{s0}}\simeq1+\frac D{NW}\left(1-\frac dW\right),
\end{equation}
where 0 and 1 denote the device without and with the sheet. The fields are 0.161 and 0.183 MV/cm, giving 3.3 mV.

The gate must supply more than this. At fixed dose, the moment condition gives $qNW\,dw=\epsilon\,d\psi_s$, so $dQ=qN\,dw=(\epsilon/W)\,d\psi_s$ and
\begin{equation}
\frac{dV_G}{d\psi_s}=1+\frac{\epsilon}{WC_{ox}}=1.29.
\end{equation}
The extra gate voltage, counted from the depletion-model shift, is about 4.3 mV. It begins at first order in $D$, so a smaller dose does not remove its relative effect. Equation (\ref{result}) therefore belongs to the fixed-potential definition. Solving the full carrier problem at fixed $N_{inv}$ gives a shift of 69.2 mV, 5\% above the first-order 66.0 mV.

The full-carrier shift at fixed potential was 63.8 mV, which is lower by 5.4 mV rather than 4.3 mV. At fixed potential $N_{inv}$ varies as $1/E_s$, so the sheet removes about 12\% of the electrons, or $2.0\times10^9$ cm$^{-2}$. Restoring their charge costs the gate a further 0.9 mV, which is most of the remaining difference.

Quantum confinement changes this extra term. In a triangular well the lowest level is
\begin{equation}
\varepsilon_0=a_1\left(\frac{\hbar^2q^2E_s^2}{2m}\right)^{1/3},
\end{equation}
where $-a_1$ is the first zero of the Airy function and $m=0.92\,m_e$ is the longitudinal mass, which sets the lowest level at a (100) silicon surface. If this level alone holds the electrons and is nondegenerate, their density varies as $\exp[(q\psi_s-\varepsilon_0)/kT]$. The sheet raises $\varepsilon_0$, initially 51.5 meV, by 4.6 meV, at a gate cost of 5.9 mV. This replaces the classical 4.3 mV and is not added to it. The spacings between successive levels of this well are smaller than $\varepsilon_0$, which is itself only about $2kT$. Higher levels are therefore not empty at 300 K. Every level energy in this well varies as $E_s^{2/3}$, so the higher levels rise by more than the lowest one, and the one-level value underestimates the extra gate voltage within the triangular-well model. The four valleys with quantization mass $0.19\,m_e$ add further levels and hold about half of the electrons, and the lowest level holds only about 40\%. A Boltzmann sum over all levels of all six valleys gives a rise of 6.9 mV and a gate cost of 8.9 mV. A self-consistent Schr\"odinger--Poisson solution with a hard wall at the oxide gives a shift of 74.6 mV at the same $N_{inv}$, 13\% above the first-order 66.0 mV.

\section{The model beside a real device}

A 10 nm oxide and a body doping of $10^{17}$ cm$^{-3}$ suit older transistors with gates roughly half a micrometre long; the oxide is far thicker than in modern logic. The dose is on the low side for an adjustment implant. For an implant as narrow as the 12 nm spread taken below, the definition of threshold is the largest correction sized here at 300 K: with mobile carriers included, fixing the inversion charge instead of the surface potential raises the shift from 63.8 to 69.2 mV, or by about 8\%, for classical electrons, and from 64.1 to 74.6 mV, or by about 16\%, when the electrons are quantized. A real implant is also spread in depth: a Gaussian with a rough standard deviation of 12 nm, with acceptors in the oxide inactive, lowers the first-order shift to 65.4 mV. This correction grows quickly with the spread: a standard deviation of 20 nm would give 59.3 mV, a drop of 6.7 mV, which lies between the classical (5.4 mV) and the quantized (10.5 mV) effect of the definition of threshold. For a gate doped to $10^{20}$ cm$^{-3}$, the depletion formula would add only 0.2 mV, but the band bending there is smaller than $\phi_t$, where that formula fails. Screening by the gate's carriers instead adds roughly 1 mV. At 400 K, with the intrinsic density scaled for a 1.12 eV gap, $W$ falls to 95.7 nm and the first-order shift to 63.7 mV. Random placement matters for a single small device: a gate of 1 $\mu$m$^2$ covers 2000 sheet acceptors on average, and Poisson fluctuations of that number give an rms variation of 1.5 mV. The background acceptors in the depletion layer fluctuate as well and contribute about 2.7 mV; the two independent parts combine to about 3 mV. The oxide field at threshold is 0.55 MV/cm, far below a rough breakdown field of 10 MV/cm. Short-channel fields and changes in interface traps lie outside these estimates.
